# Does mean carrier energy determine hot-carrier damage?: a numerical check

```python
# RESULT UNDER TEST: equal mean energy does not imply equal hot-carrier damage.
# A mixture (90% at 300 K, 10% at 3000 K) has the mean energy of a 570 K
# Maxwellian but a vastly larger population above a 1.5 eV threshold.
# Symbols: E kinetic energy (eV), T temperature (K), KB Boltzmann constant (eV/K),
# E0 damage threshold (eV), x = E0/(KB*T), tail = fraction of carriers above E0.
# Lengths are in nm. The rate kernel is sqrt(E)*(E-E0)**POWER above E0.
import numpy as np
from math import sqrt, exp, log, pi, gamma, inf
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, linprog
from scipy.special import erfc

KB = sc.k / sc.e
E0, E_HIGH = 1.5, 3.1
T_COLD, T_HOT, W_HOT = 300.0, 3000.0, 0.10
POWER = 2


def integral(func, low, high):
    return quad(func, low, high, epsabs=0, epsrel=1e-9, limit=300)[0]


def tail(T, threshold=E0):
    x = threshold / (KB * T)
    return erfc(np.sqrt(x)) + 2 * np.sqrt(x / pi) * np.exp(-x)


def mixed_tail(threshold=E0):
    return (1 - W_HOT) * tail(T_COLD, threshold) + W_HOT * tail(T_HOT, threshold)


def rate(T):
    x = E0 / (KB * T)
    return (2 / sqrt(pi) * (KB * T)**(POWER + 0.5) * exp(-x)
            * (gamma(POWER + 2) + x * gamma(POWER + 1)))


T_mean = (1 - W_HOT) * T_COLD + W_HOT * T_HOT
E_mean = 1.5 * KB * T_mean

# Tail and rate formulas against integrals over the momentum distribution.
# u is momentum in units of sqrt(mass*KB*T), so E = KB*T*u*u/2.
for T in (T_COLD, T_mean, 1000.0, T_HOT):
    kT = KB * T
    u0 = sqrt(2 * E0 / kT)
    shell = lambda u: 4 * pi * u * u * exp(-u * u / 2) / (2 * pi)**1.5
    direct_tail = integral(shell, u0, u0 + 12)
    assert abs(direct_tail / tail(T) - 1) < 1e-6
    kernel = lambda u: sqrt(kT * u * u / 2) * (kT * u * u / 2 - E0)**POWER
    direct_rate = integral(lambda u: shell(u) * kernel(u), u0, u0 + 12)
    assert abs(direct_rate / rate(T) - 1) < 1e-6

# Random carriers: three Gaussian momentum components each.
rng = np.random.default_rng(7)
n_sample = 2_000_000
T_each = np.where(rng.random(n_sample) < W_HOT, T_HOT, T_COLD)
E_each = 0.5 * KB * T_each * (rng.standard_normal((3, n_sample))**2).sum(axis=0)
sampled_mean = E_each.mean()
sampled_tail = (E_each > E0).mean()
assert abs(sampled_mean - E_mean) < 5 * E_each.std() / sqrt(n_sample)
assert abs(sampled_tail - mixed_tail()) < 5 * sqrt(mixed_tail() / n_sample)

# All tail fractions allowed by one mean energy, by linear programming.
levels = 0.05 * np.arange(61)
above = (levels >= E0 - 1e-9).astype(float)
limits = []
for sign in (1, -1):
    solved = linprog(sign * above, A_eq=np.array([np.ones(61), levels]),
                     b_eq=[1.0, E_mean], bounds=(0, None), method="highs")
    assert solved.success
    limits.append(sign * solved.fun)
assert abs(limits[0]) < 1e-8
assert abs(limits[1] - E_mean / E0) < 1e-7

# Contrast, its leading estimate, and the source of the tail.
population_ratio = mixed_tail() / tail(T_mean)
estimate = (W_HOT * sqrt(T_mean / T_HOT)
            * exp(E0 / KB * (1 / T_mean - 1 / T_HOT)))
assert population_ratio > 1e9
assert abs(estimate / population_ratio - 1) < 0.10
cold_share = (1 - W_HOT) * tail(T_COLD) / mixed_tail()
assert cold_share < 1e-15
mixed_rate = (1 - W_HOT) * rate(T_COLD) + W_HOT * rate(T_HOT)
rate_ratio = mixed_rate / rate(T_mean)
assert rate_ratio > 1e9

# Curvature in T changes sign at 0.4*E0/KB; located by finite differences.
step = 5.0
curvature = lambda T: (tail(T + step) - 2 * tail(T) + tail(T - step)) / step**2
T_inflection = brentq(curvature, 4000, 10000)
assert abs(T_inflection / (0.4 * E0 / KB) - 1) < 1e-4
assert curvature(3000) > 0 > curvature(10000)

# Low thresholds reverse the inequality; the two tails cross once.
E_LOW = 0.05
assert T_COLD > 0.4 * E_LOW / KB
assert mixed_tail(E_LOW) < tail(T_mean, E_LOW)
scan = np.linspace(0.005, 3.0, 1200)
signs = np.sign(mixed_tail(scan) - tail(T_mean, scan))
assert np.count_nonzero(np.diff(signs)) == 1
E_cross = brentq(lambda e: mixed_tail(e) - tail(T_mean, e), 0.05, 1.5)


def equivalent_T(threshold):
    return brentq(lambda T: log(tail(T, threshold) / mixed_tail(threshold)),
                  T_mean, T_HOT)


T_eq, T_eq_high = equivalent_T(E0), equivalent_T(E_HIGH)
assert T_eq_high > T_eq + 100
assert tail(1000.0) < mixed_tail()

# Neglected band shape, supply limit and temperature of use.
ALPHA, SUPPLY, T_USE = 0.5, 2.5, 400.0
parabolic = lambda E: sqrt(E)
kane = lambda E: sqrt(E * (1 + ALPHA * E)) * (1 + 2 * ALPHA * E)
flat = lambda E: 1.0


def band_gas(T, states, cut=inf):
    kT = KB * T
    top = min(60.0, cut / kT)
    norm = integral(lambda y: states(kT * y) * exp(-y), 0, top)
    energy = integral(lambda y: kT * y * states(kT * y) * exp(-y), 0, top)
    upper = integral(lambda y: states(E0 + kT * y) * exp(-y),
                     0, min(60.0, (cut - E0) / kT))
    return energy / norm, exp(-E0 / kT) * upper / norm


def contrast(states, cold=T_COLD, cut=inf):
    mean_c, tail_c = band_gas(cold, states, cut)
    mean_h, tail_h = band_gas(T_HOT, states, cut)
    mean = (1 - W_HOT) * mean_c + W_HOT * mean_h
    T_match = brentq(lambda T: band_gas(T, states)[0] - mean, 300, 3000)
    mixed = (1 - W_HOT) * tail_c + W_HOT * tail_h
    return T_match, mixed / band_gas(T_match, states)[1]


base = contrast(parabolic)
assert abs(base[0] - T_mean) < 1e-3
assert abs(base[1] / population_ratio - 1) < 1e-4
variants = [("nonparabolic band", contrast(kane)),
            ("single two-dimensional subband", contrast(flat)),
            ("supply limit", contrast(parabolic, cut=SUPPLY)),
            ("cold part at 400 K", contrast(parabolic, cold=T_USE)),
            ("band+limit+400 K", contrast(kane, cold=T_USE, cut=SUPPLY))]
assert all(result[1] > 1e5 for name, result in variants)

# Degeneracy: Fermi-Dirac gases with the same density and mean energy.
DENSITY_CM3, MASS_DOS = 1e19, 1.1
density = DENSITY_CM3 * 1e-21
HBAR2_M = sc.hbar**2 / (sc.m_e * sc.e) * 1e18


def fermi_gas(n, T):
    kT = KB * T
    capacity = 2 * (MASS_DOS * kT / (2 * pi * HBAR2_M))**1.5
    part = lambda p, eta, low: 2 / sqrt(pi) * integral(
        lambda y: y**p / (exp(y - eta) + 1), low, low + 60)
    eta = brentq(lambda h: capacity * part(0.5, h, 0) / n - 1, -30, 20)
    number = part(0.5, eta, 0)
    return kT * part(1.5, eta, 0) / number, part(0.5, eta, E0 / kT) / number


dilute = fermi_gas(density * 1e-4, T_mean)
assert abs(dilute[0] / E_mean - 1) < 1e-4
assert abs(dilute[1] / tail(T_mean) - 1) < 1e-3
fd_cold = fermi_gas((1 - W_HOT) * density, T_COLD)
fd_hot = fermi_gas(W_HOT * density, T_HOT)
fd_mean = (1 - W_HOT) * fd_cold[0] + W_HOT * fd_hot[0]
T_fd = brentq(lambda T: fermi_gas(density, T)[0] - fd_mean, 350, 1500, xtol=1e-6)
fd_ratio = ((1 - W_HOT) * fd_cold[1] + W_HOT * fd_hot[1]) / fermi_gas(density, T_fd)[1]
assert fd_ratio > 1e5

# Relaxation over a short, straight, field-free path: evenly spaced phonon
# emissions, then binary collisions with cold electrons (no collective losses).
PHONON, FREE_PATH, PATH = 0.06, 10.0, 20.0
phonon_loss = PHONON * PATH / FREE_PATH
tail_left = tail(T_HOT, E0 + phonon_loss) / tail(T_HOT, E0)
PERMITTIVITY, MASS_COND = 11.7, 0.3
coulomb = sc.e / (4 * pi * sc.epsilon_0 * PERMITTIVITY) * 1e9
b_max = sqrt(KB * T_COLD / (4 * pi * coulomb * density))
b_min = 1 / sqrt(2 * MASS_COND * E0 / HBAR2_M)
loss_per_nm = 2 * pi * density * coulomb**2 * log(b_max / b_min) / E0


def energy_given(b):
    # Transverse force along a straight path gives momentum kick times speed.
    kick = coulomb / b * integral(lambda s: (1 + s * s)**-1.5, -inf, inf)
    return kick**2 / (4 * E0)


direct_loss = integral(lambda b: 2 * pi * b * density * energy_given(b), b_min, b_max)
assert abs(direct_loss / loss_per_nm - 1) < 1e-6
assert loss_per_nm * PATH < phonon_loss

print(f"Cold, hot temperature: {T_COLD:.0f}, {T_HOT:.0f} K; hot share {W_HOT:.2f}")
print(f"Thresholds: {E0:.1f}, {E_HIGH:.1f} eV; cross-section power {POWER}")
print(f"Matched Maxwellian temperature: {T_mean:.1f} K")
print(f"Common mean energy: {1000 * E_mean:.2f} meV")
for T in (T_COLD, T_mean, T_HOT):
    print(f"T = {T:.0f} K: kT = {1000 * KB * T:.2f} meV, x = {E0 / (KB * T):.3f}")
    print(f"  fraction above {E0:.1f} eV = {tail(T):.3e}")
print(f"Mixture fraction above {E0:.1f} eV: {mixed_tail():.3e}")
print(f"Population ratio, mixture/Maxwellian: {population_ratio:.3e}")
print(f"Leading estimate of that ratio: {estimate:.3e}")
print(f"Cold part's share of mixture tail: {cold_share:.2e}")
print(f"Sampled carriers: {n_sample}; mean {1000 * sampled_mean:.2f} meV")
print(f"Sampled fraction above threshold: {sampled_tail:.3e}")
print(f"Allowed tail at this mean: {abs(limits[0]):.4f} to {limits[1]:.4f}")
print(f"Rate integral, mixture: {mixed_rate:.3e} eV^2.5")
print(f"Rate integral, Maxwellian: {rate(T_mean):.3e} eV^2.5")
print(f"Damage-rate ratio: {rate_ratio:.3e}")
print(f"1 s for mixture matches {rate_ratio / sc.year:.0f} years for Maxwellian")
print(f"Curvature changes sign at: {T_inflection:.0f} K")
print(f"Tails equal at threshold: {E_cross:.4f} eV")
print(f"Above {E_LOW:.2f} eV: mixture {mixed_tail(E_LOW):.4f}, "
      f"Maxwellian {tail(T_mean, E_LOW):.4f}")
print(f"1000 K Maxwellian: mean {1500 * KB * 1000:.1f} meV, tail {tail(1000.0):.3e}")
print(f"Mixture tail / 1000 K tail: {mixed_tail() / tail(1000.0):.0f}")
print(f"Equivalent tail temperature at {E0:.1f} eV: {T_eq:.0f} K")
print(f"Equivalent tail temperature at {E_HIGH:.1f} eV: {T_eq_high:.0f} K")
print(f"Nonparabolicity {ALPHA:.1f} per eV; supply limit {SUPPLY:.1f} eV")
for name, result in variants:
    print(f"{name}: matched T {result[0]:.1f} K, ratio {result[1]:.2e}")
print(f"Density {DENSITY_CM3:.0e} per cm3; density-of-states mass {MASS_DOS:.1f} m_e")
print(f"Degenerate gas: matched T {T_fd:.1f} K, ratio {fd_ratio:.2e}")
print(f"Phonon {1000 * PHONON:.0f} meV, free path {FREE_PATH:.0f} nm, path {PATH:.0f} nm")
print(f"Phonon loss {1000 * phonon_loss:.0f} meV; hot tail left {tail_left:.3f}")
print(f"Relative permittivity {PERMITTIVITY:.1f}; conduction mass {MASS_COND:.1f} m_e")
print(f"Coulomb constant C = {coulomb:.4f} eV nm")
print(f"Impact distances: {b_min:.3f} to {b_max:.3f} nm")
print(f"Binary-collision loss to cold electrons on path: {1000 * loss_per_nm * PATH:.1f} meV")
print("finished without a failed check")
```

Running it gives:

```
Cold, hot temperature: 300, 3000 K; hot share 0.10
Thresholds: 1.5, 3.1 eV; cross-section power 2
Matched Maxwellian temperature: 570.0 K
Common mean energy: 73.68 meV
T = 300 K: kT = 25.85 meV, x = 58.023
  fraction above 1.5 eV = 5.484e-25
T = 570 K: kT = 49.12 meV, x = 30.538
  fraction above 1.5 eV = 3.461e-13
T = 3000 K: kT = 258.52 meV, x = 5.802
  fraction above 1.5 eV = 8.868e-03
Mixture fraction above 1.5 eV: 8.868e-04
Population ratio, mixture/Maxwellian: 2.562e+09
Leading estimate of that ratio: 2.410e+09
Cold part's share of mixture tail: 5.56e-22
Sampled carriers: 2000000; mean 73.82 meV
Sampled fraction above threshold: 8.840e-04
Allowed tail at this mean: 0.0000 to 0.0491
Rate integral, mixture: 2.039e-04 eV^2.5
Rate integral, Maxwellian: 2.211e-15 eV^2.5
Damage-rate ratio: 9.223e+10
1 s for mixture matches 2924 years for Maxwellian
Curvature changes sign at: 6963 K
Tails equal at threshold: 0.1681 eV
Above 0.05 eV: mixture 0.3427, Maxwellian 0.5650
1000 K Maxwellian: mean 129.3 meV, tail 1.334e-07
Mixture tail / 1000 K tail: 6648
Equivalent tail temperature at 1.5 eV: 2107 K
Equivalent tail temperature at 3.1 eV: 2502 K
Nonparabolicity 0.5 per eV; supply limit 2.5 eV
nonparabolic band: matched T 615.6 K, ratio 2.23e+08
single two-dimensional subband: matched T 570.0 K, ratio 5.53e+09
supply limit: matched T 569.6 K, ratio 2.55e+09
cold part at 400 K: matched T 660.0 K, ratio 4.27e+07
band+limit+400 K: matched T 699.6 K, ratio 7.72e+06
Density 1e+19 per cm3; density-of-states mass 1.1 m_e
Degenerate gas: matched T 571.6 K, ratio 2.25e+09
Phonon 60 meV, free path 10 nm, path 20 nm
Phonon loss 120 meV; hot tail left 0.650
Relative permittivity 11.7; conduction mass 0.3 m_e
Coulomb constant C = 0.1231 eV nm
Impact distances: 0.291 to 1.293 nm
Binary-collision loss to cold electrons on path: 18.9 meV
finished without a failed check
```
